# Why a free Fe²⁺ ion has a larger isomer shift than Fe³⁺: a numerical check

```python
# Result under test: the 57Fe isomer shift is
#   delta = (c/E_gamma)(2 pi/3) Z d<r^2> d rho(0),  d<r^2> < 0,
# and rho(0) is lower in high-spin Fe2+ (3d up5 down1) than in Fe3+ (3d up5) because the
# added d electron, itself absent at r=0, screens the 3s shell.
# Hartree atomic units. u(r)=r R(r); contact density rho(0)=u'(0)^2/(4 pi) per spin.
# W = Hartree + exchange(-correlation) potential; K(a) = bare d rho_3s(0)/dq for a thin
# shell of q electrons at radius a, with the potential of the other electrons held fixed (their
# relaxation weakens the response and, for outer shells, can reverse its sign);
# T = classical radial period. Nonrelativistic spherical spin-polarised LDA in B-splines;
# relativistic s orbitals would enlarge the density change, and so the shift, by roughly 20%.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.interpolate import BSpline, CubicSpline
from scipy.optimize import brentq
from pyscf import gto, dft, scf as pscf
from pyscf.dft import libxc

Z, PI = 26, np.pi
a0_fm = sc.physical_constants['Bohr radius'][0] * 1e15
Ha_eV = sc.physical_constants['Hartree energy in eV'][0]
R_fm = 1.2 * 57 ** (1 / 3)          # model nuclear radius
dr2_fm2, Egam_eV = -0.02, 14e3      # rough nuclear inputs
Rn, dr2 = R_fm / a0_fm, dr2_fm2 / a0_fm ** 2

# ---- exact hydrogenic level shift for a uniformly charged nucleus ----
mp.mp.dps = 60
def exact_shift(n, l, R, guess):
    R = mp.mpf(R); om = mp.sqrt(Z / R ** 3); b = l + mp.mpf(3) / 2
    def mismatch(d):
        kap = Z / (n + d)
        a = b / 2 - (-kap ** 2 / 2 + 3 * Z / (2 * R)) / (2 * om)
        x, z, a2 = om * R ** 2, 2 * kap * R, l + 1 - n - d
        inner = -om * R + 2 * om * R * a / b * mp.hyp1f1(a + 1, b + 1, x) / mp.hyp1f1(a, b, x)
        outer = -kap - 2 * kap * a2 * mp.hyperu(a2 + 1, 2 * l + 3, z) / mp.hyperu(a2, 2 * l + 2, z)
        return inner - outer
    d0 = mp.mpf(guess) * n ** 3 / Z ** 2; d1 = 1.3 * d0
    f0, f1 = mismatch(d0), mismatch(d1)
    for _ in range(10):
        d0, d1, f0 = d1, d1 - f1 * (d1 - d0) / (f1 - f0), f1
        if abs(d1 - d0) < 1e-18 * abs(d1):
            break
        f1 = mismatch(d1)
    return Z ** 2 * (mp.mpf(1) / n ** 2 - 1 / (n + d1) ** 2) / 2

rhoH = Z ** 3 / (27 * PI)
s_form = 2 * PI / 3 * Z * 0.6 * Rn ** 2 * rhoH
d_form = (2 * Z / 3) ** 7 / 720 * Z * Rn ** 6 / 126
s_ex, d_ex = exact_shift(3, 0, Rn, s_form), exact_shift(3, 2, Rn, d_form)
two_radii = float(exact_shift(3, 0, np.sqrt(Rn ** 2 + 5 / 3 * dr2), s_form) - s_ex)
# neglected terms are of relative order Z R ~ 2e-3
assert abs(float(s_ex) / s_form - 1) < 1e-2 and abs(float(d_ex) / d_form - 1) < 1e-2
assert abs(two_radii / (2 * PI / 3 * Z * dr2 * rhoH) - 1) < 1e-2

# ---- radial B-spline machinery ----
class Grid:
    def __init__(s, N, b, rmax=20.0, k=7, q=10):
        bp = rmax * np.expm1(b * np.arange(N + 1) / N) / np.expm1(b); bp[-1] = rmax
        t = np.r_[[0.0] * k, bp, [rmax] * k]
        x, wq = np.polynomial.legendre.leggauss(q)
        h = np.diff(bp)[:, None] / 2
        s.r = (bp[:-1, None] + h * (x + 1)).ravel(); s.w = (h * wq).ravel(); s.rmax = rmax
        s.sp = BSpline(t, np.eye(len(t) - k - 1), k); dsp = s.sp.derivative()
        B = s.sp(s.r)[:, 1:-1]
        s.X = np.linalg.inv(np.linalg.cholesky(B.T @ (s.w[:, None] * B))).T
        s.B = B @ s.X; dB = dsp(s.r)[:, 1:-1] @ s.X; s.d0 = dsp(0.0)[1:-1] @ s.X
        D = dB.T @ (s.w[:, None] * dB); s.Dinv = np.linalg.inv(D)
        s.kin = [D / 2 + l * (l + 1) / 2 * s.mat(1 / s.r ** 2) for l in range(3)]
    def mat(s, V): return s.B.T @ ((s.w * V)[:, None] * s.B)
    def solve(s, l, V): return np.linalg.eigh(s.kin[l] + s.mat(V))
    def hartree(s, sig):
        y = s.B @ (s.Dinv @ (s.B.T @ (s.w * sig / s.r))) + (s.w @ sig) * s.r / s.rmax
        return y / s.r

def xc(G, sig, corr):
    rho = sig / (4 * PI * G.r ** 2)
    if corr:
        e, v = libxc.eval_xc('lda,vwn', rho, spin=1, deriv=1)[:2]
        return np.array(v[0]).T, G.w @ (sig.sum(0) * e)
    v = -(6 * rho / PI) ** (1 / 3)
    return v, 0.75 * np.sum(G.w * sig * v)

def scf(G, nd, corr=False, ext=0.0, start=None):
    r = G.r; Vn = -Z / r + ext
    x = np.tile((23 + nd) * (1 - 1 / (1 + 1.8 * r) ** 2), 2) if start is None else start.copy()
    xs, fs = [], []
    for _ in range(90):
        W = x.reshape(2, -1) / r
        sig = np.zeros_like(W); band = 0.0; con = np.zeros((2, 3)); Cs, es, ud, ed = [], [], [], []
        for s in range(2):
            for l, occ in enumerate([[1, 1, 1], [3, 3], [5 if s == 0 else nd]]):
                E, C = G.solve(l, Vn + W[s]); m = len(occ); U = G.B @ C[:, :m]
                sig[s] += U ** 2 @ np.array(occ, float); band += E[:m] @ np.array(occ, float)
                if l == 0:
                    con[s] = (G.d0 @ C[:, :3]) ** 2 / (4 * PI); Cs.append(C[:, 2]); es.append(E[:3])
                if l == 2:
                    ud.append(U[:, 0]); ed.append(E[0])
        VH = G.hartree(sig.sum(0)); vx, Ex = xc(G, sig, corr)
        f = ((VH + vx) * r).ravel() - x
        if abs(f).max() < 2e-8:
            break
        xs, fs = (xs + [x])[-8:], (fs + [f])[-8:]
        xn = x + 0.3 * f
        if len(xs) > 1:
            dX, dF = np.diff(xs, axis=0).T, np.diff(fs, axis=0).T
            xn -= (dX + 0.3 * dF) @ np.linalg.lstsq(dF, f, rcond=1e-12)[0]
        x = xn
    assert abs(f).max() < 1e-6
    Tk = band - np.sum(G.w * sig * (Vn + W))
    Et = Tk + G.w @ (sig.sum(0) * (Vn + VH / 2)) + Ex
    return dict(x=x, V=Vn + W, sig=sig, con=con, C3=Cs, es=np.array(es), ud=ud, ed=ed,
                vx=vx, T=Tk, E=Et)

def response(G, V, dV):
    # t[m,i]: first-order change of rho_i(0) from mixing s state m into occupied s state i
    E, C = G.solve(0, V); d = G.d0 @ C; M = C.T @ G.mat(dV) @ C[:, :3]
    den = E[None, :3] - E[:, None]; den[range(3), range(3)] = np.inf
    return 2 * d[None, :3] * d[:, None] * M / den / (4 * PI)

def contact(G, V): return (G.d0 @ G.solve(0, V)[1][:, :3]) ** 2 / (4 * PI)

def period(G, V, eps):
    cs = CubicSpline(G.r, G.r * V); g = lambda x: eps * x - cs(x)
    rt = brentq(lambda x: float(g(x)), 1e-3, 10, xtol=1e-14)
    x, wq = np.polynomial.legendre.leggauss(100); th = PI / 4 * (x + 1); rr = rt * np.sin(th) ** 2
    return 2 * PI / 4 * np.sum(wq * rt * np.sin(2 * th) / np.sqrt(2 * g(rr) / rr))

G = Grid(60, 6.5); r, w = G.r, G.w
VC = -Z / r
assert abs(G.solve(2, VC)[0][0] + Z ** 2 / 18) < 1e-6 and abs(contact(G, VC)[2] / rhoH - 1) < 1e-6
assert abs(response(G, VC, 1 / r)[:, 2].sum() / (-3 * Z ** 2 / (27 * PI)) - 1) < 1e-4
assert abs(2 * Z / period(G, VC, -Z ** 2 / 18) / rhoH - 1) < 1e-6

# ---- self-consistent ions ----
f3 = scf(G, 0.0); f2 = scf(G, 1.0, start=f3['x'])
for f in (f3, f2):
    assert abs(f['E'] / f['T'] + 1) < 1e-6          # virial theorem, exchange-only
dcon = f2['con'] - f3['con']; dsh = dcon.sum(0)
assert dsh[2] < 0 and dsh.sum() < 0 and abs(dsh[2]) > abs(dsh[0]) + abs(dsh[1])
G2 = Grid(48, 6.0, rmax=16.0)
assert abs((scf(G2, 1.0)['con'] - scf(G2, 0.0)['con']).sum(0) - dsh).max() < 3e-3
dshc = (scf(G, 1.0, True, start=f2['x'])['con'] - scf(G, 0.0, True, start=f3['x'])['con']).sum(0)
assert abs(dshc[2] / dsh[2] - 1) < 0.2

# ---- independent Gaussian-basis calculation ----
pscf.hf.MUTE_CHKFILE = True
basis = ([[0, [0.08 * 2.3 ** k, 1.0]] for k in range(21)] + [[1, [0.1 * 2.3 ** k, 1.0]] for k in range(14)]
         + [[2, [0.08 * 2.4 ** k, 1.0]] for k in range(9)])
r0 = 0.01   # off the cusp, where Gaussians are reliable
def gaussian_ion(nd, eri):
    mol = gto.M(atom='Fe 0 0 0', basis={'Fe': basis}, charge=3 - nd, spin=5 - nd, verbose=0)
    lao = np.concatenate([[mol.bas_angular(i)] * (2 * mol.bas_angular(i) + 1) for i in range(mol.nbas)])
    lmo = lambda C: np.argmax([(C[lao == l] ** 2).sum(0) for l in range(3)], axis=0)
    def get_occ(mo_energy=None, mo_coeff=None):
        occ = np.zeros((2, len(lao)))
        for s in range(2):
            for l, m, val in [(0, 3, 1.0), (1, 6, 1.0), (2, 5, 1.0 if s == 0 else nd / 5)]:
                occ[s, np.where(lmo(mo_coeff[s]) == l)[0][:m]] = val
        return occ
    mf = dft.UKS(mol); mf.xc = 'lda,'; mf.chkfile = None; mf.get_occ = get_occ
    mf.grids.atom_grid = (200, 50); mf.grids.prune = None; mf.small_rho_cutoff = 0
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle, mf._eri = 1e-9, 1e-4, 40, eri
    E = mf.kernel(); ao = dft.numint.eval_ao(mol, np.array([[0.0, 0.0, r0]]))[0]
    return E, sum((ao @ C[:, np.where(lmo(C) == 0)[0][2]]) ** 2 for C in mf.mo_coeff), mf._eri
Eg3, g3, eri = gaussian_ion(0, None); Eg2, g2, _ = gaussian_ion(1, eri)
b0 = G.sp(r0)[1:-1] @ G.X
at_r0 = lambda f: sum((b0 @ c) ** 2 for c in f['C3']) / (4 * PI * r0 ** 2)
ds0 = at_r0(f2) - at_r0(f3)
# tolerances reflect the incomplete even-tempered basis
assert abs(Eg3 - f3['E']) < 0.05 and abs((Eg3 - Eg2) - (f3['E'] - f2['E'])) < 3e-3
assert abs((g2 - g3) / ds0 - 1) < 0.03

# ---- mechanism ----
ud2 = f2['ud'][1] ** 2; Vd = G.hartree(ud2); Vm = (f2['V'] + f3['V']) / 2
assert abs(Vd[0] / (w @ (ud2 / r)) - 1) < 1e-5       # flat interior value
Vrel = G.hartree((f2['sig'] - f3['sig']).sum(0) - ud2); dvx = f2['vx'] - f3['vx']
part = {n: sum(response(G, Vm[s], v[s]) for s in range(2))
        for n, v in [('bare', [Vd, Vd]), ('relax', [Vrel, Vrel]), ('exch', dvx)]}
p = {n: t.sum(0) for n, t in part.items()}
fd = sum(contact(G, V + 0.01 * Vd) - contact(G, V - 0.01 * Vd) for V in Vm) / 0.02
assert abs(fd - p['bare']).max() < 1e-3 * abs(p['bare'][2])
assert abs(fd.sum() / part['bare'][3:].sum() - 1) < 2e-3   # only empty s states matter in total
assert p['bare'][2] < 0 < p['relax'][2] and abs(p['exch'][2]) < abs(p['bare'][2])
assert abs(sum(p.values()) - dsh).max() < 0.02 * abs(dsh[2])
g = 0
for V in Vm:
    E, C = G.solve(0, V); d = G.d0 @ C; den = E[2] - E; den[2] = np.inf
    g = g + 2 * d[2] / (4 * PI) * (G.B @ C[:, 2]) * (G.B @ (C @ (d / den)))
Kf = lambda a: (1 / np.maximum.outer(np.atleast_1d(a), r)) @ (w * g)
K = Kf(r)
assert abs(w @ (ud2 * K) / fd[2] - 1) < 1e-2
assert K[(r > 0.2) & (r < 2)].max() < 0 and abs(Kf(6.0)[0]) < 1e-4 * abs(Kf(0.7)[0])
Cm = G.solve(0, Vm[1])[1][:, :4]; Vn4 = np.diag(Cm.T @ G.mat(Vd) @ Cm)
assert np.all(np.diff(Vn4) < 0) and Vn4[0] - Vn4[1] < Vn4[1] - Vn4[2]
Tp = [[period(G, f['V'][s], f['es'][s, 2]) for s in range(2)] for f in (f3, f2)]
fs3, fs2 = [sum(2 * Z / t for t in T) for T in Tp]
assert abs(fs3 / f3['con'][:, 2].sum() - 1) < 0.25 and 0.5 < (fs2 - fs3) / dsh[2] < 2
probe = np.exp(-(r / 0.03) ** 2) / (PI * 0.03 ** 2) ** 1.5; lam, dn = 3e-4, 0.05
xm = (f2['x'] + f3['x']) / 2
wav = lambda n: w @ (scf(G, n, start=xm)['sig'].sum(0) * probe)
lhs = (wav(0.5 + dn) - wav(0.5 - dn)) / (2 * dn)
rhs = (scf(G, 0.5, ext=lam * probe, start=xm)['ed'][1] - scf(G, 0.5, ext=-lam * probe, start=xm)['ed'][1]) / (2 * lam)
assert lhs < 0 and abs(lhs / rhs - 1) < 1e-2
j = np.argmin(abs(r - 0.01)); cd2 = ud2[j] / r[j] ** 6 * np.exp(2 * Z * r[j] / 3)
rho_d_eff = cd2 * Rn ** 4 / 126 / (2 * PI / 5)
assert rho_d_eff < 1e-9 * abs(dsh[2])
dE = 2 * PI / 3 * Z * dr2 * dsh.sum(); alpha = 2 * PI / 3 * Z * dr2 * Ha_eV / Egam_eV * sc.c * 1e3
assert alpha * dsh.sum() > 0

row = lambda v, n=3: '  '.join(f'{x:.{n}f}' for x in v)
r3s = lambda f: [w @ (r * (G.B @ c) ** 2) for c in f['C3']]
print(f'Z = {Z}; R = {R_fm:.2f} fm = {Rn:.3e} a0; ZR = {Z*Rn:.2e}')
print(f'rough inputs: d<r2> = {dr2_fm2} fm^2 = {dr2:.2e} a0^2; E_gamma = {Egam_eV/1e3:.0f} keV')
print(f'H-like 3s size shift (Ha): exact {float(s_ex):.5e}, formula {s_form:.5e}')
print(f'H-like 3d size shift (Ha): exact {float(d_ex):.4e}, formula {d_form:.4e}')
print(f'E total (Ha): Fe3+ {f3["E"]:.4f}, Fe2+ {f2["E"]:.4f}, difference {f3["E"]-f2["E"]:.4f}')
print(f'Gaussian E (Ha): Fe3+ {Eg3:.4f}, Fe2+ {Eg2:.4f}, difference {Eg3-Eg2:.4f}')
print(f'virial -E/T: {-f3["E"]/f3["T"]:.7f}  {-f2["E"]/f2["T"]:.7f}')
for n, f in (('Fe3+', f3), ('Fe2+', f2)):
    print(n, 'rho(0) 1s 2s 3s total (a0^-3):', row([*f['con'].sum(0), f['con'].sum()]))
    print(n, 'rho_3s(0) up down (a0^-3):', row(f['con'][:, 2]))
    print(n, 'eps_3s up down (Ha):', row(f['es'][:, 2], 4), '; <r>_3s (a0):', row(r3s(f), 4))
print('change 1s 2s 3s total (a0^-3):', row([*dsh, dsh.sum()]))
print('change 3s up down (a0^-3):', row(dcon[:, 2]))
print(f'relative change of rho_3s(0): {100*dsh[2]/f3["con"][:,2].sum():.2f} %')
print('with VWN, change 1s 2s 3s total (a0^-3):', row([*dshc, dshc.sum()]))
print(f'3s change at r={r0} a0 (a0^-3): spline {ds0:.3f}, Gaussian {g2-g3:.3f}')
print(f'added 3d: <r> = {w@(ud2*r):.3f} a0, <1/r> = dV(0) = {Vd[0]:.4f} Ha')
print(f'added 3d, equivalent contact density = {rho_d_eff:.1e} a0^-3')
print('<dV_bare> in 1s 2s 3s 4s, spin down (Ha):', row(Vn4, 4))
print('K(a) at a = 0.3 0.7 1.0 1.5 3.0 a0 (a0^-3):', row(Kf([0.3, 0.7, 1.0, 1.5, 3.0])))
for n in p:
    print(f'{n}: 1s 2s 3s total (a0^-3):', row([*p[n], p[n].sum()]))
tot = sum(p.values())
print('sum of parts 1s 2s 3s total (a0^-3):', row([*tot, tot.sum()]))
print('bare, finite difference 1s 2s 3s (a0^-3):', row(fd))
print('bare, mixing with occupied s (a0^-3):', row(part['bare'][:3].sum(0)))
print('bare, mixing with empty s (a0^-3):', row(part['bare'][3:].sum(0)))
print('period T_3s up down (a.u.): Fe3+', row(Tp[0], 4), '; Fe2+', row(Tp[1], 4))
print(f'2Z/T spin sum (a0^-3): Fe3+ {fs3:.2f}, Fe2+ {fs2:.2f}, change {fs2-fs3:.2f}')
print(f'reciprocity (a0^-3): d<w>/dn = {lhs:.4f}, d eps_d/d lambda = {rhs:.4f}')
print(f'alpha = {alpha:.2f} mm/s per a0^-3')
print(f'dE_gamma = {dE:.2e} Ha = {dE*Ha_eV*1e9:.0f} neV')
print(f'delta(Fe2+) - delta(Fe3+) = {alpha*dsh.sum():.2f} mm/s; 3s alone {alpha*dsh[2]:.2f} mm/s')
print('success')
```

Output:

```
Z = 26; R = 4.62 fm = 8.727e-05 a0; ZR = 2.27e-03
rough inputs: d<r2> = -0.02 fm^2 = -7.14e-12 a0^2; E_gamma = 14 keV
H-like 3s size shift (Ha): exact 5.14134e-05, formula 5.15624e-05
H-like 3d size shift (Ha): exact 5.9458e-20, formula 5.9522e-20
E total (Ha): Fe3+ -1257.1051, Fe2+ -1258.1985, difference 1.0935
Gaussian E (Ha): Fe3+ -1257.1019, Fe2+ -1258.1954, difference 1.0935
virial -E/T: 1.0000000  1.0000000
Fe3+ rho(0) 1s 2s 3s total (a0^-3): 10737.688  975.925  143.306  11856.918
Fe3+ rho_3s(0) up down (a0^-3): 72.201  71.105
Fe3+ eps_3s up down (Ha): -4.7437  -4.5009 ; <r>_3s (a0): 0.8137  0.8178
Fe2+ rho(0) 1s 2s 3s total (a0^-3): 10737.982  975.973  140.947  11854.902
Fe2+ rho_3s(0) up down (a0^-3): 70.848  70.099
Fe2+ eps_3s up down (Ha): -4.0423  -3.8661 ; <r>_3s (a0): 0.8213  0.8242
change 1s 2s 3s total (a0^-3): 0.294  0.048  -2.359  -2.016
change 3s up down (a0^-3): -1.352  -1.006
relative change of rho_3s(0): -1.65 %
with VWN, change 1s 2s 3s total (a0^-3): 0.298  0.060  -2.409  -2.051
3s change at r=0.01 a0 (a0^-3): spline -1.378, Gaussian -1.377
added 3d: <r> = 1.118 a0, <1/r> = dV(0) = 1.2126 Ha
added 3d, equivalent contact density = 8.6e-15 a0^-3
<dV_bare> in 1s 2s 3s 4s, spin down (Ha): 1.2125  1.1910  0.9475  0.4519
K(a) at a = 0.3 0.7 1.0 1.5 3.0 a0 (a0^-3): -22.513  -12.362  -3.793  -0.332  -0.000
bare: 1s 2s 3s total (a0^-3): -0.015  -1.266  -7.498  -8.779
relax: 1s 2s 3s total (a0^-3): 0.267  1.546  5.526  7.339
exch: 1s 2s 3s total (a0^-3): 0.041  -0.231  -0.386  -0.576
sum of parts 1s 2s 3s total (a0^-3): 0.294  0.048  -2.358  -2.016
bare, finite difference 1s 2s 3s (a0^-3): -0.015  -1.266  -7.498
bare, mixing with occupied s (a0^-3): -0.015  -0.659  0.673
bare, mixing with empty s (a0^-3): 0.000  -0.607  -8.171
period T_3s up down (a.u.): Fe3+ 0.7371  0.7467 ; Fe2+ 0.7494  0.7560
2Z/T spin sum (a0^-3): Fe3+ 140.19, Fe2+ 138.17, change -2.02
reciprocity (a0^-3): d<w>/dn = -0.5748, d eps_d/d lambda = -0.5748
alpha = -0.23 mm/s per a0^-3
dE_gamma = 7.84e-10 Ha = 21 neV
delta(Fe2+) - delta(Fe3+) = 0.46 mm/s; 3s alone 0.53 mm/s
success
```
